# Why a continuum crystal has no flat band: Thomas's argument: a program that tests the result

```python
"""
Result under test: H(k) = t(-i grad + k)^2 + V, with V periodic, has no flat band.
At k = k_perp + (pi/a + i y)e, e along a lattice vector of length a, the
operator H(k)-E is invertible for |y| > y* = W a/(2 pi t), for every real E.
t = hbar^2/(2m), W = half the range of V. A finite analytic determinant carries
this back to real k. Tight-binding determinants can instead vanish identically.
Example: Gaussian wells on Lieb sites A(0,0), B(a/2,0), C(0,a/2).
Inside the program k and z are in units 1/a, energies in meV; T = t/a^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.integrate import quad

pi = np.pi
mass, a_nm, s_nm, depth = 0.067, 100.0, 12.0, 20.0
t = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e21    # meV nm^2
T = t / a_nm**2
s = s_nm / a_nm


def basis(N):
    n = np.arange(-N, N + 1)
    nx, ny = np.meshgrid(n, n, indexing="ij")
    return nx.ravel(), ny.ravel()


def fourier_v(D, dx, dy):
    shape = 1 + (1 - 2 * (dx % 2)) + (1 - 2 * (dy % 2))
    return -D * 2 * pi * s**2 * shape * np.exp(-2 * pi**2 * s**2 * (dx**2 + dy**2))


def potential(D, nx, ny):
    return fourier_v(D, nx[:, None] - nx, ny[:, None] - ny)


def ham(kx, ky, nx, ny, V):
    return np.diag(T * ((2*pi*nx + kx)**2 + (2*pi*ny + ky)**2)) + V


def low(H, count=4):
    return eigh(H, eigvals_only=True, subset_by_index=[0, count - 1])


# --- potential: real-space sum of wells against its Fourier coefficients
M = 64
x = np.arange(M) / M
X, Y = np.meshgrid(x, x, indexing="ij")
Vr = np.zeros((M, M))
for cx, cy in ((0, 0), (.5, 0), (0, .5)):
    for i in range(-2, 4):
        for j in range(-2, 4):
            Vr -= depth * np.exp(-((X-cx-i)**2 + (Y-cy-j)**2) / (2*s**2))
F = np.fft.fft2(Vr) / M**2
for p, q in ((0, 0), (1, 0), (2, 1), (1, 1), (3, 2)):
    assert abs(F[p, q] - fourier_v(depth, p, q)) < 1e-8
vmin, vmax = Vr.min(), Vr.max()
W = (vmax - vmin) / 2
ystar = W / (2 * pi * T)

# --- free symbol on an oblique three-dimensional lattice, explicit minimum
A = np.array([[1.0, 0.2, 0.1], [0.3, 1.1, -0.2], [-0.1, 0.25, 0.9]])
B = 2 * pi * np.linalg.inv(A).T
n = np.arange(-14, 15)
G = np.stack(np.meshgrid(n, n, n, indexing="ij"), -1).reshape(-1, 3) @ B
length = np.linalg.norm(A[0])
e = A[0] / length
kp = np.array([0.4, -0.7, 0.9])
kp = kp - (kp @ e) * e


def symbol_min(xval, y, E=3.0):
    K = G + kp + (xval + 1j * y) * e
    return np.abs((K * K).sum(1) - E).min()


y3 = 20.0
sym_ratio = symbol_min(pi / length, y3) / (2 * pi * y3 / length)
bad_ratio = symbol_min(0.0, y3) / (2 * pi * y3 / length)
assert 1 - 1e-10 <= sym_ratio < 1.1
assert bad_ratio < 0.5      # without the half-period shift the bound fails

# --- bands, convergence and one chosen energy
nx, ny = basis(8)
V = potential(depth, nx, ny)
kx0, ky0 = 0.9, 0.8
levels = low(ham(kx0, ky0, nx, ny, V))
E = levels[1]
bx, by = basis(11)
conv = np.abs(low(ham(kx0, ky0, bx, by, potential(depth, bx, by)))[:3]
              - levels[:3]).max()
assert conv < 1e-3
wedge = np.linspace(0, pi, 5)
depths = (16.0, 20.0, 24.0, 28.0)
widths = []
for D in depths:
    VD = potential(D, nx, ny)
    mid = [low(ham(p, q, nx, ny, VD))[1] for p in wedge for q in wedge if q <= p]
    widths.append(max(mid) - min(mid))
assert min(widths) > 10 * conv

# --- smallest singular value at complex k against the Neumann-series bound
cx, cy = basis(10)
Vc = potential(depth, cx, cy)
fractions = (0.0, 0.5, 1.25)
sigmas = []
for f in fractions:
    Hc = ham(pi + 1j * f * ystar, ky0, cx, cy, Vc)
    sigmas.append(np.linalg.svd(Hc - E * np.eye(len(cx)), compute_uv=False)[-1])
    assert sigmas[-1] >= 2 * pi * T * f * ystar - W - 1e-8

# --- all complex z with E in the spectrum of the truncated plane-wave matrix
dim = len(nx)
C = (ham(0, ky0, nx, ny, V) - E * np.eye(dim)) / T
pencil = np.block([[np.zeros((dim, dim)), np.eye(dim)],
                   [-C, -np.diag(4.0 * pi * nx)]])
roots = np.linalg.eigvals(pencil)
assert np.isfinite(roots).all() and np.abs(roots - kx0).min() < 1e-6
dist = np.abs(roots.real - 2 * pi * np.round(roots.real / (2 * pi)))
exclusion = (2 * T * np.abs(roots.imag) * dist / W).max()
assert exclusion <= 1 + 1e-6
real = roots[(np.abs(roots.imag) < 1e-6) & (np.abs(roots.real) < pi)].real
for z in real:
    assert np.abs(low(ham(z, ky0, nx, ny, V), 8) - E).min() < 1e-6

# --- finite determinant: zeros by winding number against the roots above
mods = np.sort(np.abs(roots))
mods = np.concatenate(([2.0], mods[(mods > 2) & (mods < 5)], [5.0]))
gap_at = np.argmax(np.diff(mods))
R = (mods[gap_at] + mods[gap_at + 1]) / 2
P = (np.abs(nx) <= 3) & (np.abs(ny) <= 3)
Q = ~P
g = np.hypot(2 * pi * nx[Q], 2 * pi * ny[Q] + ky0).min()
qfloor = T * (g**2 - 2 * g * R - R**2) + vmin - E
assert qfloor > 0
signs = []
for theta in np.linspace(0, 2 * pi, 301):
    L = ham(R * np.exp(1j * theta), ky0, nx, ny, V) - E * np.eye(dim)
    S = L[np.ix_(P, P)] - L[np.ix_(P, Q)] @ np.linalg.solve(
        L[np.ix_(Q, Q)], L[np.ix_(Q, P)])
    signs.append(np.linalg.slogdet(S)[0])
phase = np.unwrap(np.angle(signs))
assert np.abs(np.diff(phase)).max() < 2
winding = (phase[-1] - phase[0]) / (2 * pi)
inside = int((np.abs(roots) < R).sum())
assert abs(winding - inside) < 1e-6

# --- square-integrable potentials in 3D: lattice sum against plane integrals
m = 2 * pi * np.arange(-100, 101)
q2 = (m[:, None] + 0.7)**2 + (m + 1.1)**2
planes = pi * (2 * np.arange(20) + 1)
sums = []
for y in (20.0, 80.0):
    direct = sum(2 * (1 / np.abs((c + 1j*y)**2 + q2)**2).sum() for c in planes)
    formula = (np.arctan(y / planes) / (2 * pi * planes * y)).sum()
    assert abs(direct / formula - 1) < 0.05   # lattice sum versus integral
    sums.append((y, direct, formula))
assert sums[1][1] < sums[0][1]

# --- Dirac symbol: its smallest singular value does not grow with y
dirac = []
for y in (20.0, 200.0):
    p1 = 2 * pi * np.arange(-3, 4) + pi
    p2 = 2 * pi * np.arange(-60, 61) + ky0
    best = min(np.linalg.svd(np.array([[0, u+1j*y-1j*v], [u+1j*y+1j*v, 0]]),
                             compute_uv=False)[-1] for u in p1 for v in p2)
    assert pi - 1e-9 <= best <= pi * np.sqrt(2) + 1e-9
    dirac.append(best)

# --- Lieb matrix: identically zero determinant and compact null vector
u, v, ea, eb, h, tau = sp.symbols("u v ea eb h tau", nonzero=True)


def lieb(hop):
    ab, ac = tau * (1 + 1/u), tau * (1 + 1/v)
    bc = hop * (1 + u) * (1 + 1/v)
    inv = {u: 1/u, v: 1/v}
    sw = [w.subs(inv, simultaneous=True) if hop != 0 or w != 0 else w
          for w in (ab, ac, sp.sympify(bc))]
    return sp.Matrix([[ea, ab, ac], [sw[0], eb, bc], [sw[1], sw[2], eb]])


null = sp.Matrix([0, 1 + 1/v, -(1 + 1/u)])
assert sp.simplify((lieb(0) - eb * sp.eye(3)) * null) == sp.zeros(3, 1)
assert sp.simplify((lieb(0) - eb * sp.eye(3)).det()) == 0
detbc = sp.simplify((lieb(h) - eb * sp.eye(3)).det())
assert detbc != 0
assert sp.simplify(detbc.subs(ea, eb + 2 * tau**2 / h)) == 0

# --- hoppings of the continuum crystal from its three lowest bands
l_nm = (2 * s_nm**2 * t / depth)**0.25
l = l_nm / a_nm
sites = np.array([[0, 0], [.5, 0], [0, .5]])
idx = np.arange(-4, 4)
ks = 2 * pi * idx / 8
Hk = np.zeros((8, 8, 3, 3), complex)
bands = np.zeros((8, 8, 4))
for i, p in enumerate(ks):
    for j, q in enumerate(ks):
        en, vec = eigh(ham(p, q, nx, ny, V), subset_by_index=[0, 3])
        bands[i, j] = en
        K = np.stack((2*pi*nx + p, 2*pi*ny + q), 1)
        trial = np.exp(-(K**2).sum(1) * l**2 / 2)[:, None] * np.exp(-1j * K @ sites.T)
        left, sv, right = np.linalg.svd(vec[:, :3].T @ trial)
        assert sv[-1] > 0.05 * sv[0]
        U = left @ right
        Hk[i, j] = U.conj().T @ np.diag(en[:3]) @ U
gap34 = bands[..., 3].min() - bands[..., 2].max()
assert gap34 > 0
ph = np.exp(1j * np.outer(ks, idx))
hop = np.einsum("kR,lS,klij->RSij", ph.conj(), ph.conj(), Hk) / 64
RX, RY = np.meshgrid(idx, idx, indexing="ij")
d = (np.stack((RX, RY), -1)[:, :, None, None, :]
     + sites[None, None, None, :, :] - sites[None, None, :, None, :])
d = np.linalg.norm(d, axis=-1)
cut_widths = []
cuts = (0.51, 0.72, 1.01, 2.10)
for cut in cuts:
    Ht = np.einsum("kR,lS,RSij->klij", ph, ph, hop * (d < cut))
    mid = np.linalg.eigvalsh(Ht)[..., 1]
    cut_widths.append(mid.max() - mid.min())
full = bands[..., 1].max() - bands[..., 1].min()
assert cut_widths[0] < 1e-9 and abs(cut_widths[-1] / full - 1) < 0.05
assert abs(full - widths[1]) < 10 * conv + 1e-6
h0 = hop[4, 4].real

# --- sizes of neglected effects
eps_r, gap_eV, thick, temp = 13.0, 1.5, 10.0, 0.1
coul = sc.e / (4 * pi * sc.epsilon_0 * eps_r) * 1e12   # meV nm
U_rep = coul * quad(lambda q: np.exp(-q**2 * l_nm**2 / 2), 0, np.inf)[0]
assert abs(U_rep / (coul * np.sqrt(pi / 2) / l_nm) - 1) < 1e-6
shift = E - low(ham(kx0, ky0, nx, ny, potential(1.01 * depth, nx, ny)))[1]
kT = sc.k * temp / sc.e * 1e3
subband = 3 * pi**2 * t / thick**2

print(f"mass (rough GaAs) {mass} m_e; a = {a_nm:.0f} nm")
print(f"well depth {depth:.0f} meV; Gaussian width s = {s_nm:.0f} nm")
print(f"t = hbar^2/2m = {t:.2f} meV nm^2; t/a^2 = {T:.5f} meV")
print(f"V min, max = {vmin:.4f}, {vmax:.4f} meV; W = {W:.4f} meV")
print(f"y* = {ystar / a_nm:.4f} 1/nm; y* a = {ystar:.3f}")
print(f"oblique 3D lattice, minimum/bound, shifted: {sym_ratio:.5f}")
print(f"same ratio without half-period shift: {bad_ratio:.5f}")
print(f"chosen k a = ({kx0}, {ky0}); E = {E:.5f} meV")
print(f"plane waves {dim}; basis error of levels {conv:.1e} meV")
for D, w in zip(depths, widths):
    print(f"depth {D:.0f} meV: middle-band width {w:.5f} meV")
for f, sig in zip(fractions, sigmas):
    print(f"y/y* = {f:.2f}: smallest singular value {sig:.4f} meV")
print(f"Neumann lower bound at y/y* = 1.25: {0.25 * W:.4f} meV")
print(f"complex solutions z: {len(roots)}; real in one period: {len(real)}")
print("real z a:", " ".join(f"{z:.5f}" for z in np.sort(real)))
print(f"largest 2t|y|dist/W among solutions (set by basis cutoff): {exclusion:.5f}")
print(f"disc radius R a = {R:.4f}; P block size {P.sum()}")
print(f"lower bound on Q block: {qfloor:.3f} meV")
print(f"zeros in disc: winding {winding:.6f}, direct count {inside}")
for y, direct, formula in sums:
    print(f"3D sum, y a = {y:.0f}: {direct:.6f}; integrals {formula:.6f} (a^4)")
print(f"Dirac minimum at y a = 20, 200: {dirac[0]:.4f}, {dirac[1]:.4f} (1/a)")
print(f"gap between bands 3 and 4: {gap34:.4f} meV")
print(f"site energies A, B: {h0[0, 0]:.5f}, {h0[1, 1]:.5f} meV")
print(f"hoppings A-B, B-C: {h0[0, 1]:.5f}, {h0[1, 2]:.5f} meV")
for cut, w in zip(cuts, cut_widths):
    print(f"hoppings within {cut:.2f} a: middle-band width {w:.5f} meV")
print(f"all hoppings: middle-band width {full:.5f} meV")
print(f"orbital length (harmonic estimate) {l_nm:.2f} nm")
print(f"on-site repulsion of harmonic orbital, eps_r = {eps_r:.0f} (rough): {U_rep:.2f} meV")
print(f"level shift for 1 % deeper wells: {shift:.4f} meV")
print(f"kT at {temp} K: {kT:.5f} meV")
print(f"in-plane kinetic energy of harmonic orbital/gap ({gap_eV} eV, rough): {t/l_nm**2/(gap_eV*1e3):.5f}")
print(f"subband spacing, {thick:.0f} nm hard-wall layer: {subband:.1f} meV")
print("success")
```

Output:

```
mass (rough GaAs) 0.067 m_e; a = 100 nm
well depth 20 meV; Gaussian width s = 12 nm
t = hbar^2/2m = 568.65 meV nm^2; t/a^2 = 0.05687 meV
V min, max = -20.0136, -0.0136 meV; W = 10.0000 meV
y* = 0.2799 1/nm; y* a = 27.988
oblique 3D lattice, minimum/bound, shifted: 1.00002
same ratio without half-period shift: 0.09140
chosen k a = (0.9, 0.8); E = -9.54945 meV
plane waves 289; basis error of levels 9.3e-08 meV
depth 16 meV: middle-band width 0.08705 meV
depth 20 meV: middle-band width 0.04314 meV
depth 24 meV: middle-band width 0.02202 meV
depth 28 meV: middle-band width 0.01156 meV
y/y* = 0.00: smallest singular value 0.0357 meV
y/y* = 0.50: smallest singular value 3.2536 meV
y/y* = 1.25: smallest singular value 12.3335 meV
Neumann lower bound at y/y* = 1.25: 2.5000 meV
complex solutions z: 578; real in one period: 2
real z a: -0.90000 0.90000
largest 2t|y|dist/W among solutions (set by basis cutoff): 0.20126
disc radius R a = 3.5000; P block size 49
lower bound on Q block: 12.822 meV
zeros in disc: winding 2.000000, direct count 2
3D sum, y a = 20: 0.006067; integrals 0.006009 (a^4)
3D sum, y a = 80: 0.002035; integrals 0.002048 (a^4)
Dirac minimum at y a = 20, 200: 3.1611, 3.1525 (1/a)
gap between bands 3 and 4: 5.9128 meV
site energies A, B: -9.65929, -9.57400 meV
hoppings A-B, B-C: -0.12552, -0.00529 meV
hoppings within 0.51 a: middle-band width 0.00000 meV
hoppings within 0.72 a: middle-band width 0.02116 meV
hoppings within 1.01 a: middle-band width 0.04300 meV
hoppings within 2.10 a: middle-band width 0.04314 meV
all hoppings: middle-band width 0.04314 meV
orbital length (harmonic estimate) 9.51 nm
on-site repulsion of harmonic orbital, eps_r = 13 (rough): 14.59 meV
level shift for 1 % deeper wells: 0.1376 meV
kT at 0.1 K: 0.00862 meV
in-plane kinetic energy of harmonic orbital/gap (1.5 eV, rough): 0.00419
subband spacing, 10 nm hard-wall layer: 168.4 meV
success
```
